# Lyman-alpha of doubly ionized lithium, scaled from hydrogen: test program

```python
"""
Result under test: a one-electron ion of nuclear charge Z has
E(2p) - E(1s) = (3/4) Z^2 Ry, so Li2+ (Z = 3) emits near 13.5 nm.
Rydberg atomic units: H = -Laplacian - 2 Z/r, r in Bohr radii.
u(r) = r R(r) is the reduced radial function; l is orbital momentum.
The program also sizes corrections to the line in a lithium plasma.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal

Z_LI = 3
alpha = const.fine_structure
ry_ev = const.value("Rydberg constant times hc in eV")
hc_ev_nm = const.h * const.c / const.e * 1e9
bohr = const.value("Bohr radius")


def line_energy_ry(charge):
    return 0.75 * charge**2


def grid_level(charge, l, kinetic_factor=1.0):
    """Lowest level for given l, by finite differences on a fixed grid."""
    step, r_max = 0.004, 40.0
    r = step * np.arange(1, int(round(r_max / step)))
    diagonal = (kinetic_factor * (2 / step**2 + l * (l + 1) / r**2)
                - 2 * charge / r)
    off_diagonal = -kinetic_factor / step**2 * np.ones(len(r) - 1)
    return eigh_tridiagonal(diagonal, off_diagonal, eigvals_only=True,
                            select="i", select_range=(0, 0))[0]


# Symbolic substitution of the two radial functions
r_s, z_s = sp.symbols("r Z", positive=True)
for u, l, energy in [(r_s * sp.exp(-z_s * r_s), 0, -z_s**2),
                     (r_s**2 * sp.exp(-z_s * r_s / 2), 1, -z_s**2 / 4)]:
    residual = (-sp.diff(u, r_s, 2) + l * (l + 1) * u / r_s**2
                - 2 * z_s * u / r_s - energy * u)
    assert sp.simplify(residual) == 0

# Numerical levels; tolerance covers the second-order grid error
grid = {z: (grid_level(z, 0), grid_level(z, 1)) for z in (1, Z_LI)}
grid_gap = {z: levels[1] - levels[0] for z, levels in grid.items()}
for z in (1, Z_LI):
    assert abs(grid_gap[z] / line_energy_ry(z) - 1) < 2e-4
grid_ratio = grid_gap[Z_LI] / grid_gap[1]
assert abs(grid_ratio - Z_LI**2) < 2e-3

# A large mass ratio makes the effect of nuclear motion easy to see
test_ratio = 0.2
moving_gap = (grid_level(1, 1, 1 + test_ratio)
              - grid_level(1, 0, 1 + test_ratio))
assert abs(moving_gap / grid_gap[1] - 1 / (1 + test_ratio)) < 1e-4

# Ideal line and conversion to wavelength
energy_h = line_energy_ry(1) * ry_ev
energy_li = line_energy_ry(Z_LI) * ry_ev
wave_h = hc_ev_nm / energy_h
wave_li = hc_ev_nm / energy_li
wave_from_levels = 1e9 / (const.Rydberg * grid_gap[Z_LI])
assert abs(wave_from_levels / wave_li - 1) < 2e-4
assert abs(wave_li - 13.5) < 0.05

# Nuclear mass correction, using the mean atomic mass of lithium
atomic_mass_u = 6.94
atom_mass = atomic_mass_u * const.atomic_mass
nuclear_mass = atom_mass - 3 * const.m_e
mass_factor = 1 / (1 + const.m_e / nuclear_mass)
mass_shift = energy_li * (mass_factor - 1)


# Normalized radial functions for Li2+
def u_1s(r):
    return 2 * Z_LI**1.5 * r * np.exp(-Z_LI * r)


def u_2s(r):
    return (Z_LI**1.5 / np.sqrt(2) * r * (1 - Z_LI * r / 2)
            * np.exp(-Z_LI * r / 2))


def u_2p(r):
    return Z_LI**2.5 / np.sqrt(24) * r**2 * np.exp(-Z_LI * r / 2)


def integral(function):
    return quad(function, 0, 30, epsabs=1e-11, epsrel=1e-10, limit=300)[0]


for radial in (u_1s, u_2s, u_2p):
    assert abs(integral(lambda r: radial(r)**2) - 1) < 1e-8


def kinetic_correction(radial, energy):
    square = integral(lambda r: (radial(r) * (energy + 2 * Z_LI / r))**2)
    return -alpha**2 * square / 4


small_r = 1e-9
density_origin = (u_1s(small_r) / small_r)**2 / (4 * np.pi)
contact = np.pi * Z_LI * alpha**2 * density_origin
shift_1s = (kinetic_correction(u_1s, -Z_LI**2) + contact) * ry_ev
kinetic_2p = kinetic_correction(u_2p, -Z_LI**2 / 4)
inverse_cube = integral(lambda r: u_2p(r)**2 / r**3)
spin_orbit = alpha**2 * Z_LI * inverse_cube
# L.S equals -1 for j = 1/2 and +1/2 for j = 3/2
shift_2p_half = (kinetic_2p - spin_orbit) * ry_ev
shift_2p_three = (kinetic_2p + spin_orbit / 2) * ry_ev


def dirac_shift(n, k):
    """Dirac minus Schroedinger level in eV; k is j + 1/2."""
    rest = const.m_e * const.c**2 / const.e
    defect = k - np.sqrt(k**2 - (Z_LI * alpha)**2)
    total = rest / np.sqrt(1 + (Z_LI * alpha / (n - defect))**2)
    return total - rest + ry_ev * Z_LI**2 / n**2


# The next relativistic order is smaller by about (Z alpha)^2
for first_order, n, k in [(shift_1s, 1, 1), (shift_2p_half, 2, 1),
                          (shift_2p_three, 2, 2)]:
    assert abs(first_order / dirac_shift(n, k) - 1) < 1e-3

line_shift_half = shift_2p_half - shift_1s
line_shift_three = shift_2p_three - shift_1s
relativistic_shift = (line_shift_half + 2 * line_shift_three) / 3
fine_splitting = line_shift_three - line_shift_half
corrected_energy = energy_li + mass_shift + relativistic_shift
corrected_wave = hc_ev_nm / corrected_energy
qed_scale = (alpha**3 * Z_LI**4 * np.log(1 / (Z_LI * alpha)**2) * ry_ev)

# Thermal Doppler width, checked on a sampled Maxwell distribution
ion_temperature_ev = 15.0
rest_ion_ev = atom_mass * const.c**2 / const.e
doppler_width = energy_li * np.sqrt(8 * np.log(2) * ion_temperature_ev
                                    / rest_ion_ev)
beta = np.linspace(-3e-4, 3e-4, 200001)
profile = np.exp(-rest_ion_ev * beta**2 / (2 * ion_temperature_ev))
photon = energy_li * np.sqrt((1 + beta) / (1 - beta))
upper_half = photon[profile >= 0.5]
assert abs(np.ptp(upper_half) / doppler_width - 1) < 1e-3

# Linear Stark shift for one neighbor ion at the ion-sphere radius;
# most ions in a plasma have a closer neighbor and a larger shift
ion_density_cm3 = 1e18
ion_radius = (3 / (4 * np.pi * ion_density_cm3 * 1e6))**(1 / 3)
field = (Z_LI * const.e / (4 * np.pi * const.epsilon_0 * ion_radius**2))
stark_bound = 3 * bohr * field / Z_LI
angular = quad(lambda c: np.sqrt(3) / 2 * c**2, -1, 1)[0]
dipole = angular * integral(lambda r: u_2s(r) * r * u_2p(r))
coupling = dipole * bohr * field
stark_levels = np.linalg.eigvalsh([[0, coupling], [coupling, 0]])
assert abs(stark_levels[-1] / stark_bound - 1) < 1e-7
# In the same field, unequal starting levels must move by no more
split_levels = np.linalg.eigvalsh([[0, coupling],
                                   [coupling, fine_splitting]])
movement = np.abs(split_levels - np.array([0, fine_splitting]))
assert np.max(movement) <= stark_bound

# Compare all estimated sizes with half of the mirror band
band_center_nm, band_fraction = 13.5, 0.02
band_low = band_center_nm * (1 - band_fraction / 2)
band_high = band_center_nm * (1 + band_fraction / 2)
half_band_ev = (hc_ev_nm / band_low - hc_ev_nm / band_high) / 2
effect_sum = (abs(mass_shift) + abs(relativistic_shift) + qed_scale
              + doppler_width + stark_bound)
assert band_low < corrected_wave < band_high
assert effect_sum < 0.1 * half_band_ev

print(f"Nuclear charge of lithium: {Z_LI}")
print(f"Rydberg energy: {ry_ev:.6f} eV")
print(f"Planck constant times light speed: {hc_ev_nm:.4f} eV nm")
print(f"Hydrogen line energy: {line_energy_ry(1):.2f} Ry")
print(f"Li2+ line energy: {line_energy_ry(Z_LI):.2f} Ry")
print(f"Hydrogen line energy, converted: {energy_h:.4f} eV")
print(f"Li2+ line energy, converted: {energy_li:.4f} eV")
print(f"Hydrogen ideal wavelength: {wave_h:.3f} nm")
print(f"Li2+ ideal wavelength: {wave_li:.4f} nm")
for z in (2, 4):
    wave = hc_ev_nm / (line_energy_ry(z) * ry_ev)
    print(f"Ideal wavelength for Z = {z}: {wave:.3f} nm")
for z in (1, Z_LI):
    print(f"Grid 1s level, Z = {z}: {grid[z][0]:.5f} Ry")
    print(f"Grid 2p level, Z = {z}: {grid[z][1]:.5f} Ry")
print(f"Grid energy ratio, Li2+ to hydrogen: {grid_ratio:.5f}")
print(f"Mean lithium atomic mass used: {atomic_mass_u:.2f} u")
print(f"Lithium nuclear-motion factor: {mass_factor:.8f}")
print(f"Nuclear-motion line shift: {mass_shift * 1e3:.2f} meV")
print(f"Relativistic shift, j = 1/2: {line_shift_half * 1e3:.2f} meV")
print(f"Relativistic shift, j = 3/2: {line_shift_three * 1e3:.2f} meV")
print(f"Weighted relativistic shift: {relativistic_shift * 1e3:.2f} meV")
print(f"Fine-structure splitting: {fine_splitting * 1e3:.2f} meV")
print(f"Corrected line energy: {corrected_energy:.4f} eV")
print(f"Corrected wavelength: {corrected_wave:.4f} nm")
print(f"QED order-of-size estimate: {qed_scale * 1e3:.1f} meV")
print(f"Rough ion temperature: {ion_temperature_ev:.0f} eV")
print(f"Rough ion density: {ion_density_cm3:.1e} cm^-3")
print(f"Doppler full width: {doppler_width * 1e3:.1f} meV")
print(f"Mean ion-sphere radius: {ion_radius * 1e9:.2f} nm")
print(f"Estimated ion field: {field / 1e8:.2f} MV/cm")
print(f"Linear Stark shift at ion-sphere radius: {stark_bound * 1e3:.1f} meV")
print(f"Mirror band: {band_low:.3f} to {band_high:.3f} nm")
print(f"Half mirror band: {half_band_ev * 1e3:.0f} meV")
print(f"Sum of estimated effect sizes: {effect_sum * 1e3:.1f} meV")
print("every check passed")
```

Output:

```
Nuclear charge of lithium: 3
Rydberg energy: 13.605693 eV
Planck constant times light speed: 1239.8420 eV nm
Hydrogen line energy: 0.75 Ry
Li2+ line energy: 6.75 Ry
Hydrogen line energy, converted: 10.2043 eV
Li2+ line energy, converted: 91.8384 eV
Hydrogen ideal wavelength: 121.502 nm
Li2+ ideal wavelength: 13.5003 nm
Ideal wavelength for Z = 2: 30.376 nm
Ideal wavelength for Z = 4: 7.594 nm
Grid 1s level, Z = 1: -1.00000 Ry
Grid 2p level, Z = 1: -0.25000 Ry
Grid 1s level, Z = 3: -8.99968 Ry
Grid 2p level, Z = 3: -2.25001 Ry
Grid energy ratio, Li2+ to hydrogen: 8.99961
Mean lithium atomic mass used: 6.94 u
Lithium nuclear-motion factor: 0.99992094
Nuclear-motion line shift: -7.26 meV
Relativistic shift, j = 1/2: 10.09 meV
Relativistic shift, j = 3/2: 13.75 meV
Weighted relativistic shift: 12.53 meV
Fine-structure splitting: 3.67 meV
Corrected line energy: 91.8437 eV
Corrected wavelength: 13.4995 nm
QED order-of-size estimate: 3.3 meV
Rough ion temperature: 15 eV
Rough ion density: 1.0e+18 cm^-3
Doppler full width: 10.4 meV
Mean ion-sphere radius: 6.20 nm
Estimated ion field: 1.12 MV/cm
Linear Stark shift at ion-sphere radius: 5.9 meV
Mirror band: 13.365 to 13.635 nm
Half mirror band: 918 meV
Sum of estimated effect sizes: 39.4 meV
every check passed
```
